**Surface field of a degenerate depletion contact**

The program tests \(F_s^2=(8\pi N/\kappa)(\psi-2E_F/5)\) in atomic units, where \(F_s\) is the surface field, \(N\) the donor density, \(\kappa\) the relative permittivity, \(\psi\ge E_F\) the total band bending and \(E_F\) the bulk Fermi energy at zero temperature. It integrates the second-order Poisson equation without using its first integral and asserts the correction for full and partial depletion, at 300 K, and in the dilute limit, where it becomes \(kT\). A self-consistent Hartree calculation with a hard wall asserts the same two-fifths correction, although the density profile differs from the local one. Finite-difference capacitances assert that the \(1/C^2\) intercept is the barrier plus \(3E_F/5\). For rough GaAs parameters the output gives a correction of 0.0637 eV and a surface field of 1.121 MV/cm at zero temperature. At 300 K these become 0.0702 eV and 1.114 MV/cm at the same barrier. The program also sizes nonparabolicity, exchange, tunnelling, image-force lowering and donor granularity; correlation and donor-induced band shifts are left out.

## Numerical verification

```python
# Surface field of a depleted contact on a degenerate n-type semiconductor.
# Result under test (atomic units, e = 1):
#   F_s^2 = (8 pi N / kappa) * (psi - P/N),   P/N = (2/5) E_F at T = 0,
# where N = donor density, kappa = relative permittivity, psi = total band
# bending (at least E_F), P = bulk electron pressure, E_F = bulk Fermi energy.
# For nondegenerate electrons P/N = kT. U is the electron potential energy
# measured from the bulk; the barrier is Phi_B = psi - E_F.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma, spherical_jn

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR_M = sc.physical_constants['Bohr radius'][0]
BOHR_NM = BOHR_M * 1e9
FIELD_MV_CM = HARTREE / BOHR_M * 1e-8
K_B = sc.k / sc.e / HARTREE            # hartree per kelvin
CM3 = (BOHR_M * 100) ** 3              # cm^-3 to bohr^-3

# Rough typical values for a metal on heavily doped n-type GaAs
donors_cm3, mass, kappa = 5e18, 0.067, 12.9
barrier_ev, gap_ev, alpha_per_ev, temperature = 0.8, 1.42, 0.6, 300.0

N = donors_cm3 * CM3
c = 4 * np.pi / kappa
k_fermi = (3 * np.pi ** 2 * N) ** (1 / 3)
E_F = k_fermi ** 2 / (2 * mass)
barrier = barrier_ev / HARTREE
psi = barrier + E_F
kT = K_B * temperature


def integrate_poisson(density, scale, psi_end):
    """Integrate U'' = c (density(0) - density(U)) from bulk to the metal."""
    bulk = density(0.0)
    start = 1e-5 * scale
    rate = np.sqrt(c * (bulk - density(start)) / start)
    reached = lambda x, y: y[0] - psi_end
    reached.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], c * (bulk - density(y[0]))],
                    (0, 1000 / rate), [start, start * rate], method='DOP853',
                    rtol=1e-10, atol=1e-16, events=reached, dense_output=True)
    assert len(sol.t_events[0]) == 1
    return sol


def correction(field, bending, donors):
    """Energy that must be subtracted from the bending to give field^2."""
    return bending - field ** 2 / (2 * c * donors)


# --- T = 0, local density: full and partial depletion
cold = integrate_poisson(lambda u: N * max(1 - u / E_F, 0.0) ** 1.5,
                         E_F, psi + 0.6 / HARTREE)


def position(u):
    return brentq(lambda x: cold.sol(x)[0] - u, 0, cold.t[-1])


def field_at(u):
    return cold.sol(position(u))[1]


F_s = field_at(psi)
corr_cold = correction(F_s, psi, N)
assert abs(corr_cold / (0.4 * E_F) - 1) < 1e-5
for part in (0.3, 0.7):
    expected = 0.4 * E_F * (1 - (1 - part) ** 2.5)
    found = correction(field_at(part * E_F), part * E_F, N)
    assert abs(found / expected - 1) < 1e-4
F_formula = np.sqrt(2 * c * N * (psi - 0.4 * E_F))
F_with_kT = np.sqrt(2 * c * N * (psi - kT))
F_without = np.sqrt(2 * c * N * psi)
F_si = np.sqrt(2 * sc.e * donors_cm3 * 1e6 / (kappa * sc.epsilon_0)
               * (psi - 0.4 * E_F) * HARTREE) * 1e-8
assert abs(F_si / (F_s * FIELD_MV_CM) - 1) < 1e-5
x_surface = position(psi)
edge_depth = x_surface - position(E_F)

# --- capacitance by finite differences, and intercept of 1/C^2
CAP_UNIT = sc.e / (HARTREE * BOHR_M ** 2) * 100      # to uF/cm^2


def capacitance(reverse_ev):
    u, d = psi + reverse_ev / HARTREE, 0.01 / HARTREE
    return kappa / (4 * np.pi) * (field_at(u + d) - field_at(u - d)) / (2 * d)


C_zero, C_half = capacitance(0.0), capacitance(0.5)
intercept_ev = 0.5 * C_zero ** -2 / (C_half ** -2 - C_zero ** -2)
assert abs(intercept_ev - (barrier + 0.6 * E_F) * HARTREE) < 1e-3


# --- finite temperature
def fermi_integral(j, eta):
    step = 0.02
    y = np.arange(0, np.sqrt(max(eta, 0.0) + 40), step)
    return np.sum(2 * y ** (2 * j + 1) * expit(eta - y * y)) * step / gamma(j + 1)


def thermal_state(donors, temp):
    t = K_B * temp
    n_c = 2 * (mass * t / (2 * np.pi)) ** 1.5
    eta = brentq(lambda e: n_c * fermi_integral(0.5, e) / donors - 1, -40, 400,
                 xtol=1e-13)
    ratio = t * fermi_integral(1.5, eta) / fermi_integral(0.5, eta)
    return t, n_c, eta, ratio


def thermal_field(donors, temp, bending):
    t, n_c, eta, _ = thermal_state(donors, temp)
    sol = integrate_poisson(lambda u: n_c * fermi_integral(0.5, eta - u / t),
                            t, bending)
    return sol.y_events[0][0][1]


_, _, eta_warm, pressure_warm = thermal_state(N, temperature)
psi_warm = barrier + eta_warm * kT
F_warm = thermal_field(N, temperature, psi_warm)
corr_warm = correction(F_warm, psi_warm, N)
assert abs(corr_warm / pressure_warm - 1) < 1e-4

dilute_cm3 = 1e15
bend_dilute = 0.7 / HARTREE
F_dilute = thermal_field(dilute_cm3 * CM3, temperature, bend_dilute)
corr_dilute = correction(F_dilute, bend_dilute, dilute_cm3 * CM3)
assert abs(corr_dilute / kT - 1) < 2e-3

t_low, _, _, pressure_low = thermal_state(N, 77.0)
excess = pressure_low / (0.4 * E_F) - 1
assert abs(excess / (5 * np.pi ** 2 / 12 * (t_low / E_F) ** 2) - 1) < 0.03

# --- self-consistent waves (Hartree), hard wall at the metal, T = 0
h = 0.04 / BOHR_NM
z = h * np.arange(2001)
nodes, gauss = np.polynomial.legendre.leggauss(96)
k = 0.5 * k_fermi * (nodes + 1)
weight = 0.5 * k_fermi * gauss * (k_fermi ** 2 - k ** 2) / (2 * np.pi ** 2)


def wave_density(u):
    f = 1 + h * h / 12 * (k ** 2 - 2 * mass * u[:, None])
    wave = np.zeros((len(u), len(k)))
    wave[1] = 1e-6
    for i in range(1, len(u) - 1):            # Numerov recursion
        wave[i + 1] = ((12 - 10 * f[i]) * wave[i] - f[i - 1] * wave[i - 1]) / f[i + 1]
    a, b = wave[-2], wave[-1]
    amplitude2 = ((a - b) ** 2 + 4 * a * b * np.sin(k * h / 2) ** 2) / np.sin(k * h) ** 2
    return wave ** 2 @ (2 * weight / amplitude2)


U = np.where(z < x_surface, cold.sol(np.maximum(x_surface - z, 0))[0], 0.0)
U[0], U[-1] = psi, 0.0
converged = False
for iteration in range(200):
    n = wave_density(U)
    residual = (U[2:] - 2 * U[1:-1] + U[:-2]) / h ** 2 - c * (N - n[1:-1])
    screening = c * 1.5 * N / E_F * (n[1:-1] / N) ** (1 / 3)
    bands = np.full((3, len(residual)), 1 / h ** 2)
    bands[1] = -2 / h ** 2 - screening
    change = solve_banded((1, 1), bands, -residual)
    U[1:-1] += change
    if np.max(np.abs(change)) < 1e-8 * E_F:
        converged = True
        break
assert converged
F_wave = (3 * U[0] - 4 * U[1] + U[2]) / (2 * h)
corr_wave = correction(F_wave, psi, N)
assert abs(corr_wave / (0.4 * E_F) - 1) < 2e-3
edge_fraction = np.interp(edge_depth, z, n) / N
assert edge_fraction > 0.01      # the profile does differ from the local one

# --- sizes of neglected effects
alpha = alpha_per_ev * HARTREE
E_kane = brentq(lambda e: e * (1 + alpha * e) - E_F, 0, E_F)
corr_kane = quad(lambda e: (e * (1 + alpha * e)) ** 1.5, 0, E_kane)[0] / E_F ** 1.5


def exchange(density):
    return -3 * (3 * np.pi ** 2 * density) ** (1 / 3) / (4 * np.pi * kappa)


hole = quad(lambda x: spherical_jn(1, x) ** 2 / x, 1e-9, 100, limit=500)[0]
e_x = exchange(N)
assert abs(-9 * np.pi * N / k_fermi ** 2 * hole / kappa / e_x - 1) < 1e-3
p_x = N * (exchange(1.001 * N) - exchange(0.999 * N)) / (0.002 * N)
assert abs(p_x / (e_x / 3) - 1) < 1e-5

depth = np.linspace(0, edge_depth, 4001)
above = np.maximum(cold.sol(x_surface - depth)[0] - E_F, 0)
root = np.sqrt(2 * mass * above)
action = np.sum((root[1:] + root[:-1]) / 2) * (depth[1] - depth[0])
transmission = np.exp(-2 * action)
near = np.linspace(0.05, 3, 3000) / BOHR_NM
lowering = psi - np.max(cold.sol(x_surface - near)[0] - 1 / (4 * kappa * near))
tail_nm = BOHR_NM / (2 * np.sqrt(2 * mass * barrier))
cube_count = N * edge_depth ** 3


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Donor density (rough, GaAs)', donors_cm3, 'cm^-3')
show('Effective mass (rough)', mass, 'electron masses')
show('Relative permittivity (rough)', kappa)
show('Barrier (rough)', barrier_ev, 'eV')
show('Temperature of use', temperature, 'K')
show('Thermal energy kT', kT * HARTREE, 'eV')
show('Fermi energy E_F', E_F * HARTREE, 'eV')
show('Fermi wavelength', 2 * np.pi / k_fermi * BOHR_NM, 'nm')
show('Total band bending, T=0', psi * HARTREE, 'eV')
show('Two fifths of E_F', 0.4 * E_F * HARTREE, 'eV')
show('Correction from Poisson integration, T=0', corr_cold * HARTREE, 'eV')
show('Effective drop, barrier + 3/5 E_F', (barrier + 0.6 * E_F) * HARTREE, 'eV')
show('Surface field, formula', F_formula * FIELD_MV_CM, 'MV/cm')
show('Surface field, Poisson integration', F_s * FIELD_MV_CM, 'MV/cm')
show('Surface field if kT were subtracted', F_with_kT * FIELD_MV_CM, 'MV/cm')
show('Surface field with no correction', F_without * FIELD_MV_CM, 'MV/cm')
show('Depth of fully empty layer, T=0', edge_depth * BOHR_NM, 'nm')
show('Capacitance at zero bias', C_zero * CAP_UNIT, 'uF/cm^2')
show('Capacitance at 0.5 V reverse bias', C_half * CAP_UNIT, 'uF/cm^2')
show('Intercept of 1/C^2 line', intercept_ev, 'V')
show('Hartree correction', corr_wave * HARTREE, 'eV')
show('Hartree surface field', F_wave * FIELD_MV_CM, 'MV/cm')
show('Hartree n/N at local-density edge', edge_fraction, '', 3)
show('Dilute test: donor density', dilute_cm3, 'cm^-3')
show('Dilute test: correction at 300 K', corr_dilute * HARTREE, 'eV')
show('300 K: Fermi level above band edge', eta_warm * kT * HARTREE, 'eV')
show('300 K: band bending', psi_warm * HARTREE, 'eV')
show('300 K: correction, Fermi integrals', pressure_warm * HARTREE, 'eV')
show('300 K: correction, Poisson integration', corr_warm * HARTREE, 'eV')
show('300 K: surface field', F_warm * FIELD_MV_CM, 'MV/cm')
show('300 K: shift of effective drop',
     (psi_warm - corr_warm - barrier - 0.6 * E_F) * HARTREE, 'eV', 3)
show('Nonparabolicity (rough)', alpha_per_ev, '1/eV')
show('Nonparabolic band: Fermi energy', E_kane * HARTREE, 'eV')
show('Nonparabolic band: correction', corr_kane * HARTREE, 'eV')
show('Nonparabolic band: shift of effective drop',
     (E_kane - corr_kane - 0.6 * E_F) * HARTREE, 'eV', 3)
show('Exchange: change of correction', p_x * HARTREE, 'eV', 3)
show('Exchange: shift of effective drop', e_x * HARTREE, 'eV', 3)
show('WKB transmission at Fermi level', transmission, '', 2)
show('Image-force barrier lowering', lowering * HARTREE, 'eV', 3)
show('Decay length of metal tails at surface', tail_nm, 'nm', 2)
show('Mean donor spacing', N ** (-1 / 3) * BOHR_NM, 'nm', 3)
show('Donors in cube of depletion depth', cube_count, '', 3)
show('Relative count fluctuation in that cube', cube_count ** -0.5, '', 2)
show('Band gap (rough)', gap_ev, 'eV')
show('Band bending divided by gap', psi * HARTREE / gap_ev, '', 3)
print('OK')
```

Printed output:

```
Donor density (rough, GaAs): 5e+18 cm^-3
Effective mass (rough): 0.067 electron masses
Relative permittivity (rough): 12.9
Barrier (rough): 0.8 eV
Temperature of use: 300 K
Thermal energy kT: 0.02585 eV
Fermi energy E_F: 0.1591 eV
Fermi wavelength: 11.88 nm
Total band bending, T=0: 0.9591 eV
Two fifths of E_F: 0.06366 eV
Correction from Poisson integration, T=0: 0.06366 eV
Effective drop, barrier + 3/5 E_F: 0.8955 eV
Surface field, formula: 1.121 MV/cm
Surface field, Poisson integration: 1.121 MV/cm
Surface field if kT were subtracted: 1.144 MV/cm
Surface field with no correction: 1.16 MV/cm
Depth of fully empty layer, T=0: 10.76 nm
Capacitance at zero bias: 0.7148 uF/cm^2
Capacitance at 0.5 V reverse bias: 0.5726 uF/cm^2
Intercept of 1/C^2 line: 0.8954 V
Hartree correction: 0.06365 eV
Hartree surface field: 1.121 MV/cm
Hartree n/N at local-density edge: 0.048
Dilute test: donor density: 1e+15 cm^-3
Dilute test: correction at 300 K: 0.02586 eV
300 K: Fermi level above band edge: 0.1555 eV
300 K: band bending: 0.9555 eV
300 K: correction, Fermi integrals: 0.07024 eV
300 K: correction, Poisson integration: 0.07024 eV
300 K: surface field: 1.114 MV/cm
300 K: shift of effective drop: -0.0102 eV
Nonparabolicity (rough): 0.6 1/eV
Nonparabolic band: Fermi energy: 0.1463 eV
Nonparabolic band: correction: 0.05651 eV
Nonparabolic band: shift of effective drop: -0.0057 eV
Exchange: change of correction: -0.0047 eV
Exchange: shift of effective drop: -0.0141 eV
WKB transmission at Fermi level: 2.7e-07
Image-force barrier lowering: 0.111 eV
Decay length of metal tails at surface: 0.42 nm
Mean donor spacing: 5.85 nm
Donors in cube of depletion depth: 6.23
Relative count fluctuation in that cube: 0.4
Band gap (rough): 1.42 eV
Band bending divided by gap: 0.675
OK
```
